# Fourier-space elastic relaxation of a gently rough strained film

## One ripple

A compressed film with a wavy surface can expand sideways at its crests, which releases elastic energy. Let the solid fill $z<h(x)$ with $h=a\cos kx$ and $ka\ll1$. Before relaxation the film carries a uniform in-plane stress $\sigma_0$, negative in compression, with no stress component on horizontal planes. Film and substrate have equal stiffness.

The outward normal is proportional to $(-h',0,1)$. With $\sigma^1$ the stress due to relaxation, zero traction on the surface requires
$$-(\sigma_0+\sigma^1_{xx})h'+\sigma^1_{xz}=0,\qquad -\sigma^1_{xz}h'+\sigma^1_{zz}=0 .$$
Since $\sigma^1$ is itself of order $h'$, first order leaves $\sigma^1_{xz}=\sigma_0h'\equiv t$ and $\sigma^1_{zz}=0$, imposed at $z=0$. The ripple acts as a shear load $t$ on a flat half-space.

Take all three coordinate planes as mirror planes of the crystal, as they are for $x$ along [100] or [110] on the (001) surface of a cubic crystal such as Ge. In plane strain
$$\varepsilon_{xx}=\beta_{11}\sigma_{xx}+\beta_{13}\sigma_{zz},\quad \varepsilon_{zz}=\beta_{13}\sigma_{xx}+\beta_{33}\sigma_{zz},\quad 2\varepsilon_{xz}=\beta_{55}\sigma_{xz}.$$
Equilibrium holds identically if $\sigma_{xx}=\phi_{zz}$, $\sigma_{zz}=\phi_{xx}$, $\sigma_{xz}=-\phi_{xz}$. With $\phi=f(z)e^{ikx}$, compatibility, $\partial_z^2\varepsilon_{xx}+\partial_x^2\varepsilon_{zz}=2\partial_x\partial_z\varepsilon_{xz}$, becomes
$$\beta_{11}f''''-(2\beta_{13}+\beta_{55})k^2f''+\beta_{33}k^4f=0 .$$
The solutions $e^{q_1kz}$ and $e^{q_2kz}$ that decay downwards obey
$$q_1q_2=\sqrt{\beta_{33}/\beta_{11}},\qquad q_1^2+q_2^2=(2\beta_{13}+\beta_{55})/\beta_{11}.$$
Zero normal load gives $f(0)=0$, so $f\propto e^{q_1kz}-e^{q_2kz}$ and $f''(0)=k(q_1+q_2)f'(0)$; this also holds in the limit of equal roots. The shear load gives $-ikf'(0)=t$, or $f'(0)=it/k$. Hence
$$u_x=\frac{\varepsilon_{xx}}{ik}=\frac{\beta_{11}f''(0)}{ik}=\frac{g}{k}\,t,\qquad g=\beta_{11}(q_1+q_2)=\sqrt{\beta_{11}\left(2\sqrt{\beta_{11}\beta_{33}}+2\beta_{13}+\beta_{55}\right)} .$$
For an isotropic solid with shear modulus $\mu$ and Poisson ratio $\nu$, $g=(1-\nu)/\mu$.

The load does work $\tfrac12\langle tu_x\rangle$ per area, and the elastic energy falls by this amount, as shown in the next section. As $\langle t^2\rangle=\sigma_0^2k^2a^2/2$, the fall is $g\sigma_0^2ka^2/4$. The added surface area costs $\gamma\langle h'^2\rangle/2=\gamma k^2a^2/4$, with $\gamma$ a constant surface energy. The total is
$$\frac{\Delta E}{A}=\frac{a^2}{4}\left(\gamma k^2-g\sigma_0^2k\right),\qquad k_c=\frac{g\sigma_0^2}{\gamma}.$$
Ripples longer than $\lambda_c=2\pi/k_c$ lower the energy. How fast they grow depends on mass transport, which is not treated here.

**Numbers.** Take rough constants for Ge, $C_{11},C_{12},C_{44}=130,50,67$ GPa, a misfit strain of $-1\%$ and $\gamma=1$ J/m². Zero vertical stress gives the biaxial modulus $C_{11}+C_{12}-2C_{12}^2/C_{11}=141.5$ GPa, so $\sigma_0=-1.415$ GPa. Along [100], $\beta_{11}=\beta_{33}=130/(130^2-50^2)=0.00903$, $\beta_{13}=-0.00347$ and $\beta_{55}=1/67=0.0149$ GPa⁻¹, which give $g=0.01533$ GPa⁻¹. Since 1 J/m² = 1 GPa nm, $k_c=0.01533\times1.415^2=0.0307$ nm⁻¹ and $\lambda_c\approx205$ nm. Along [110], $g=0.01355$ GPa⁻¹ and $\lambda_c\approx231$ nm. In this model the softer [100] direction becomes unstable at the shorter wavelength.

## Energy of a general surface

Let $h(x,y)$ be periodic with cell area $A$ and $|\nabla h|\ll1$. The film has energy density $W_0$ before relaxation. Its lower interface is flat and lies below the deepest trough. With $\sigma_0$ isotropic in the plane, the energy change caused by a displacement $u$ is
$$F[u]=\int_{z<h}\left(\sigma^0_{ij}\partial_ju_i+\tfrac12\,\partial_ju_i\,C_{ijkl}\,\partial_lu_k\right)dV .$$
The stress $\sigma^0$ is present in the film alone. The divergence theorem turns the first term into surface integrals. The cell sides cancel by periodicity, and the flat interface gives nothing because $\sigma^0_{iz}=0$. On the top surface $n_j\,dS=(-\partial_jh,1)\,dA$, so the term equals $-\int t\cdot u\,dA$ with $t_i=\sigma_0\partial_ih$ and $t_z=0$.

At the minimum, the first variation in the direction $u$ gives $\int\partial u:C:\partial u\,dV=\int t\cdot u\,dA$. The stored energy of relaxation is therefore $+\tfrac12\int t\cdot u\,dA$, while the total change is
$$E_{\rm el}=\tfrac12\int t\cdot u\,dA-\int t\cdot u\,dA=-\tfrac12\int t\cdot u\,dA .$$
The remaining term $W_0\int h\,dA$ drops out when surfaces of equal film volume are compared. Terms of the form $\sigma^0\,\partial u\,\partial u$ have been neglected; their relative size is of order $|\sigma_0|/C_{11}$, about 1% here.

With $h=\sum_kh_ke^{ik\cdot x}$ and $u_k=G(k)t_k$,
$$E_{\rm el}=-\frac A2\sum_{k\ne0}t_k^\dagger G(k)t_k,\qquad t_k=i\sigma_0k\,h_k .$$
The half-space has no length scale of its own, so $G(k)=\hat G(\varphi)/|k|$, where $\varphi$ is the direction of $k$.

## Compliance for any stiffness tensor

For unit vectors $m=k/|k|$ and $n=\hat z$, define
$$Q_{ik}=C_{ijkl}m_jm_l,\quad R_{ik}=C_{ijkl}m_jn_l,\quad T_{ik}=C_{ijkl}n_jn_l .$$
For $u(z)e^{ik\cdot x}$ the stress on horizontal planes is $t(z)=Tu'+i|k|R^Tu$, and that on planes normal to $m$ is $Ru'+i|k|Qu$. Equilibrium reads $t'+i|k|(Ru'+i|k|Qu)=0$. In the scaled variables $\zeta=|k|z$ and $\tau=t/|k|$,
$$u'=T^{-1}(\tau-iR^Tu),\qquad \tau'=Qu-iRu'=(Q-RT^{-1}R^T)u-iRT^{-1}\tau .$$
This is a linear system $y'=Ny$ for the six-component state $y=(u,\tau)$.

Eliminating $\tau$, a solution $ue^{q\zeta}$ satisfies $M(q)u=0$ with $M(q)=q^2T+iq(R+R^T)-Q$. Because $M(q)^\dagger=M(-q^*)$, roots come in pairs $q,-q^*$. An imaginary root $q=i\kappa$ would require $[Q+\kappa(R+R^T)+\kappa^2T]u=0$. That bracket is $C$ contracted twice with the real vector $m+\kappa n$, and it is positive definite when the strain energy is. So three roots have positive real part and decay into the solid.

An ordered Schur factorization of $N$ gives an orthonormal basis of this three-dimensional subspace. With its upper and lower halves called $V_u$ and $V_\tau$,
$$\hat G=V_uV_\tau^{-1}.$$
Individual eigenvectors are not needed. This matters for an isotropic solid, where all three decaying roots equal 1 and the eigenvectors do not span the subspace.

**Isotropic limit.** Put $m$ along $x$. The decaying Airy function is $f=(a_0+b_0z)e^{kz}$. The loads give $f(0)=-t_z/k^2$ and $f'(0)=it_x/k$, hence $f''(0)=2kf'(0)-k^2f(0)=2it_x+t_z$. From $2\mu\,ik\,u_x=(1-\nu)f''+\nu k^2f$,
$$u_x=\frac1{\mu k}\left[(1-\nu)t_x-\frac{i(1-2\nu)}2t_z\right].$$
For $t_x=0$, $f'(0)=0$ and $f'''(0)=2kt_z$, so $u_x'=-i(1-\nu)t_z/\mu$. Zero shear strain, $u_x'+iku_z=0$, then gives $u_z=(1-\nu)t_z/(\mu k)$. The last coupling follows because $G$ is Hermitian, as shown below. A transverse load produces $u\propto e^{kz}$ with compliance $1/(\mu k)$. With $p$ the transverse unit vector,
$$\mu\hat G=(1-\nu)(mm^T+nn^T)+pp^T-\frac{i(1-2\nu)}2(mn^T-nm^T).$$
The eigenvalues of $\mu\hat G$ are $1$, $\tfrac12$ and $(3-4\nu)/2$. The film load gives $u_z=-(1-2\nu)\sigma_0h/(2\mu)$, so crests of a compressed film rise.

## Zero force

The factor $1/|k|$ diverges at $k=0$, and the physics there is different. Clamp a layer at depth $D$ and apply a uniform traction $t_0$. The stress on horizontal planes is constant in depth, $u'=T^{-1}t_0$, and the surface moves by $DT^{-1}t_0$. The energy per area grows in proportion to $D$, so a uniform traction, that is a net force in every cell of a periodic array, has no half-space limit. A single localized force is different: its energy $\propto\int d^2k\,|t_k|^2/|k|$ converges at $k=0$. On a 0.5 mm wafer a stray mean shear of 1 MPa gives $0.001\times5\times10^5/67=7.5$ nm, far above the relaxations computed below.

For periodic $h$ the mean of $\sigma_0\nabla h$ vanishes. The displacement at $k=0$ is then a free rigid shift, set to zero; it does no work. The mean traction should be measured before that mode is dropped, because a nonzero value signals a fault in the input. One source is a mean tilt $s$, which produces $t_0=\sigma_0s$. A tilted film needs a new reference state that is traction-free on the tilted plane. The Fourier derivative of a height map has zero mean by construction, so the test on the mean can catch only tractions that are supplied directly. A tilt left in a height map appears instead as a jump between opposite cell edges, and must be looked for there.

## Two positivity checks

The variational identity applied to one mode reads
$$\tfrac12\,t^\dagger Gt=\tfrac12\int_{-\infty}^0(\partial u)^\dagger C\,(\partial u)\,dz .$$
If $C$ is positive definite on symmetric strains, the right side is real and positive for every $t\neq0$. Then $G$ is Hermitian and positive definite, and $E_{\rm el}\le0$. The matrix $V_\tau$ is invertible too, since a decaying field with $\tau=0$ would store no energy and would have to vanish.

The converse fails. Take Lamé constants $\mu=1$, $\lambda=-0.75$ in model units. Uniform dilation has the negative stiffness $3\lambda+2\mu=-0.25$, yet $\nu=\lambda/[2(\lambda+\mu)]=-1.5$ and the lowest eigenvalue of $\hat G$ is $+0.5$. For $\lambda=-1.5$, $\nu=1.5$ and $\hat G$ has the eigenvalue $-1.5$. The stiffness must therefore be checked by itself. For a cubic crystal its eigenvalues are $C_{11}-C_{12}$, $2C_{44}$ and $C_{11}+2C_{12}$, here 80, 134 and 230 GPa.

## Scheme and cost

```
input: h on an n x n grid (n odd), cell side L, C, sigma0
if lowest eigenvalue of C on symmetric strains <= 0: stop
hk = FFT(h)/n^2
t  = sigma0 * inverse FFT of (i kx hk, i ky hk, 0) * n^2
if |mean(t)| > 1e-10 * max|t|: stop, net force   (possible only if t is supplied directly)
tk = FFT(t)/n^2;  u[0] = 0;  E = 0
for each k != 0:
    build N(direction of k)
    (Vu, Vtau) = Schur basis for Re q > 0
    Ghat = Vu * inverse(Vtau)
    stop if Ghat is not Hermitian positive definite
    u[k] = Ghat * tk / |k|
    E = E - (L^2/2) * Re(conj(tk) . u[k])
displacement = inverse FFT(u) * n^2
```

The transforms cost $O(n^2\log n)$ and the compliances $n^2$ factorizations of size six. Since $\hat G$ depends on direction alone, it can be tabulated. Reversing $m$ changes the sign of $R$, so $N(-m)=N(m)^*$ and $\hat G(-m)=\hat G(m)^*$. This halves the table and makes $u$ real. An even grid has a Nyquist mode that stands for both $+k$ and $-k$, which leaves its derivative ambiguous; an odd grid avoids this. The sum has no time step and no iteration. At the sharp crest of a shallow triangular ripple the energy still converges, but the strain grows logarithmically as the grid is refined. Steep edges lie outside the small-slope expansion.

The periodic sum describes an array. For an isolated isotropic mound $h=He^{-r^2/2s^2}$, the transform is $2\pi s^2He^{-k^2s^2/2}$ and
$$E_{\rm iso}=-\frac{g\sigma_0^2}2\int\frac{d^2k}{(2\pi)^2}\,k|h(k)|^2=-\frac{\pi^{3/2}}4g\sigma_0^2H^2s .$$
The transform $1/k$ belongs to $1/(2\pi r)$, so $k=k^2/k$ belongs to $-\nabla^2(1/2\pi r)=-1/(2\pi r^3)$ away from the origin. On an isotropic solid, well-separated mounds of volume $V=2\pi s^2H$ therefore repel, with energy $g\sigma_0^2V^2S/(4\pi L^3)$ per cell, where $S=\sum'|R|^{-3}=9.034$ for a unit square lattice. Relative to $E_{\rm iso}$ the correction is $-4S(s/L)^3/\sqrt\pi$. In a test with $s/L=0.08$, the Fourier energy was 0.989 of the isolated value and 0.9996 of the value with images.

## An array of mounds

Let $H=5$ nm, $s=60$ nm and $L=600$ nm, on a 30 nm film with the Ge parameters above and $n=45$. The largest slope is $He^{-1/2}/s=0.051$ and the largest traction $1415\times0.0505\approx71$ MPa. The computed mean traction is at rounding level. A uniform 1 MPa added to each component was rejected. Over the 2024 modes the lowest eigenvalue of $\hat G$ is 0.0090 GPa⁻¹.

The elastic energy is $-371$ eV per mound. As a hand estimate, use the mean of the [100] and [110] compliances, 0.01444 GPa⁻¹:
$$1.392\times0.01444\times1.415^2\times25\times60\approx60\ \text{GPa nm}^3\approx377\ \text{eV}.$$
The isotropic image formula, used here as a rough guide since the repulsion in a cubic crystal depends on direction, gives a correction of about 2% and lowers this to 369 eV. The surface cost is $\tfrac\gamma2\int|\nabla h|^2dA=\tfrac\pi2\gamma H^2=39$ GPa nm³, or 245 eV. The total, $-126$ eV, favours the mounds over a flat film of equal volume. For an isolated mound the two terms balance at $s=2\gamma/(\sqrt\pi g\sigma_0^2)\approx39$ nm, whatever its height; narrower mounds cost energy.

At the apex the strain relief along $x$ is 0.106%, about 11% of the misfit. The apex rises 0.038 nm relative to the cell corner.

## Accuracy and the real film

A finite-element calculation of a truly corrugated solid tests the effective load. It used a 240 nm ripple along [100], a 30 nm film and a base clamped at 240 nm. Its energy relative to the small-slope formula was 0.995 at maximum slope 0.1 and 0.98 at 0.2, and it extrapolated to 0.9998 at zero slope. The deviation is quadratic at leading order, because reversing $a$ merely shifts the ripple by half a wavelength. At slope 0.1 and with the film thickness set to one eighth of the wavelength, the total energy was $+5.0\times10^{-4}$ J/m² at $0.8\lambda_c$ and $-6.1\times10^{-4}$ J/m² at $1.25\lambda_c$, which brackets the neutral point.

For the same 240 nm ripple, at slope 0.1, a buffer 7% stiffer than the film reduces the relaxation energy by 1.4%. A rough surface stress $\tau_s=1$ N/m adds the load $t_z=\tau_s\partial_x^2h$, which pulls crests down while the compressed film pushes them up; in the small-slope formula the relaxation energy falls by 1.3%. At fixed misfit $g\sigma_0^2$ scales with stiffness, so a 5% softening at growth temperature would move $\lambda_c$ along [100] from 205 to 215 nm.

The parameters resemble Ge on a relaxed, Ge-rich SiGe buffer; on pure Si the misfit is roughly 4%, and the scaling $\lambda_c\propto\sigma_0^{-2}$ would give about 13 nm. That figure is only an order of magnitude, since Si is much stiffer than Ge, linear elasticity is less reliable at 4% strain, and a coherent film must then be thin enough to feel wetting forces. The assumption most at risk is coherence. A 60° dislocation with Burgers vector $b\approx0.4$ nm has screw part $b/2$ and edge part $\sqrt3b/2$, and relieves misfit through an in-plane edge part $b/2$. Balancing the work gained against a rough line energy,
$$|\sigma_0|\frac b2\,d=\frac{\mu b^2(1-\nu/4)}{4\pi(1-\nu)}\left[\ln\frac db+1\right],$$
with averaged $\mu=56$ GPa and $\nu=0.21$, gives a thickness $d\approx14$ nm. Other common choices of the core constant in the bracket move this between about 10 and 18 nm. The 30 nm film lies above this, so its coherence is at best metastable. If dislocations removed half the stress, $\lambda_c$ would grow fourfold, a larger change than any correction sized above. Real surfaces also have facets and an orientation-dependent $\gamma$, and very thin films feel wetting forces. These can change the result substantially, since $\lambda_c$ is proportional to $\gamma$ even in the simplest case. The values used here are collected in the numerical output.

## Values computed for the example and the checks

```
Input C11, C12, C44 (rough Ge): 130, 50, 67 GPa
Input misfit strain: -1.0 %
Input surface energy (rough): 1.0 J/m^2
Input film thickness: 30 nm
Input mound height, Gaussian width, cell side: 5, 60, 600 nm
Grid points per side: 45
Biaxial modulus: 141.54 GPa
Film stress sigma0: -1.4154 GPa
Stiffness eigenvalues: 80.0, 80.0, 134.0, 134.0, 134.0, 230.0 GPa
Longitudinal compliance g along [100]: 0.015331 1/GPa
Longitudinal compliance g along [110]: 0.013550 1/GPa
Isotropic (Voigt) shear modulus, Poisson ratio: 56.20 GPa, 0.2055
Isotropic (Voigt) compliance (1-nu)/mu: 0.014138 1/GPa
Neutral wavelength along [100]: 204.6 nm
Neutral wavelength along [110]: 231.5 nm
FEM total energy at 0.80 and 1.25 neutral wavelengths, slope 0.1: 5.049e-04, -6.148e-04 J/m^2
Stored energy by quadrature / half work of traction: 1.0000000000
Hidden case (mu=1, lambda=-0.75): lowest eigenvalue of C -0.250, of |k|G 0.500 (model units)
Open case (mu=1, lambda=-1.50): lowest eigenvalue of C -2.500, of |k|G -1.500 (model units)
Square lattice sum of 1/R^3: 9.0336
FFT energy / isolated-mound energy (test mound): 0.98920
FFT energy / (isolated + image) energy: 0.99963
Mound: largest slope on grid: 0.0505
Mound: largest traction: 71.5 MPa
Mound: size of mean traction: 2.2e-16 MPa
Mound: lowest eigenvalue of |k|G over 2024 modes: 0.008992 1/GPa
Mound: apex strain relief along x: 0.1063 %
Mound: relief as share of misfit: 10.6 %
Mound: apex rise relative to cell corner: 0.0384 nm
Mound: elastic relaxation energy: -371.2 eV
Mound: surface energy cost: 245.1 eV
Mound: total energy change: -126.1 eV
Stray mean shear 1 MPa on a 0.5 mm wafer shifts the surface by: 7.46 nm
FEM wavelength for the checks below: 240 nm
FEM / small-slope energy at slope 0.1: 0.9952
FEM / small-slope energy at slope 0.2: 0.9815
FEM / small-slope energy, slope to zero: 0.9998
Buffer stiffer by 7 % changes relaxation energy by: -1.41 %
Surface stress 1 N/m (rough) changes relaxation energy by: -1.31 %
Softening by 5 % (rough, hot growth) moves [100] neutral wavelength to: 215.3 nm
Burgers vector for dislocation estimate (rough): 0.4 nm
Film thickness above which misfit dislocations pay (rough): 13.7 nm
```
